Cumulants and peak position of a model F band in LiF

Problem

Model the F centre of LiF as two non-degenerate electronic states coupled linearly to two harmonic modes, whose frequencies are the same in both states. The transition dipole is constant (Condon approximation), and the ground-state vibrations are in thermal equilibrium.

Mode 1 has the longitudinal optical wavenumber of LiF, ν̃ = 657.121 cm⁻¹ (compiled value, arXiv:2311.05107). The other parameters are assumed, so the results belong to the model:

- quantum of mode 2: ε₂ = 0.03 eV
- Huang–Rhys factors: S₁ = 5, S₂ = 20
- zero-phonon energy: E₀ = 4.0 eV
- Gaussian broadening of each vibronic line, independent of temperature: standard deviation σ = 0.03 eV

The absorption band shape I(E) is the thermally averaged, broadened Franck–Condon distribution of the transition energy E, normalised to unit area.

(a) Derive its first four cumulants.
(b) Derive the offset between peak and centroid for strong coupling.
(c) Evaluate these at 77 K and 300 K.

Solution

(a) With quanta εₖ = ħωₖ and boson operators bₖ, the ground- and excited-state Hamiltonians are

H_g = Σ εₖ bₖ†bₖ,
H_e = E₀ + Σ εₖ (bₖ† + √Sₖ)(bₖ + √Sₖ).

The Fourier transform of the band is a thermal average over H_g:

G(u) = ∫ I(E) exp(iuE) dE = exp(−σ²u²/2) ⟨exp(iuH_e) exp(−iuH_g)⟩.

For one mode put θ = uε and D(z) = exp(zb† − z*b), so that D(−√S) b D(√S) = b + √S. Apart from the overall factor exp(iuE₀), each mode contributes the operator

D(−√S) D(√S exp(iθ)) = exp(iS sin θ) D(√S [exp(iθ) − 1]).

Bloch's theorem for a thermal oscillator gives ⟨D(z)⟩ = exp(−C|z|²/2), with C = coth(ε/2k_BT). Here |z|² = 2S(1 − cos θ). The modes are independent, so

ln G = iuE₀ − σ²u²/2 + Σ Sₖ [i sin(uεₖ) − Cₖ(1 − cos(uεₖ))].

The cumulants are defined by ln G = Σ Kₙ(iu)ⁿ/n!. Expanding the sine and cosine gives

K₁ = E₀ + Σ Sₖεₖ (centroid),
K₂ = σ² + Σ Sₖεₖ²Cₖ (variance),
K₃ = Σ Sₖεₖ³,
K₄ = Σ Sₖεₖ⁴Cₖ.

The odd cumulants come from terms without Cₖ and are independent of temperature.

(b) If all Sₖ are multiplied by a large factor λ, the ratio Kₙ/(√K₂)ⁿ scales as λ^(1−n/2). The leading correction to a Gaussian is therefore the skewness γ = K₃/K₂^(3/2), while K₄ enters at the next order. To first order in γ,

G = exp(iuK₁ − K₂u²/2) [1 + K₃(iu)³/6].

On inversion each factor iu becomes −d/dE. With x = (E − K₁)/√K₂,

I ∝ exp(−x²/2) [1 + γ(x³ − 3x)/6].

To the same order, d(ln I)/dx = −x + γ(x² − 1)/2, which vanishes at x = −γ/2. Hence

E_peak ≈ K₁ − Δ, with Δ = K₃/(2K₂).

(c) The first quantum is ε₁ = hcν̃ = 0.08147 eV. At both temperatures,

K₁ = 4.0 eV + 0.407 eV + 0.600 eV = 5.007 eV,
K₃ = 0.00270 eV³ + 5.40 × 10⁻⁴ eV³ = 0.00324 eV³.

At 77 K, C₁ = 1.000 and C₂ = 1.022, so

K₂ = 0.0525 eV², K₄ = 2.37 × 10⁻⁴ eV⁴, γ = 0.270,
Δ = 0.00324 eV³/(2 × 0.0525 eV²) = 30.9 meV,
E_peak ≈ 4.976 eV.

At 300 K, C₁ = 1.089 and C₂ = 1.913, so

K₂ = 0.0715 eV², K₄ = 2.71 × 10⁻⁴ eV⁴, γ = 0.170,
Δ = 0.00324 eV³/(2 × 0.0715 eV²) = 22.7 meV,
E_peak ≈ 4.985 eV.

Numerical inversion of the unexpanded G(u) gives offsets of 31.2 meV and 22.9 meV, which the first-order formula reproduces within 2%.

Warming increases K₂ at fixed K₁ and K₃. The model's peak therefore rises by about 8.2 meV towards a stationary centroid.